# Numerov integration for a spherical-well trap: convergence at a sharp edge: verification in Python

```python
"""Numerov levels of a finite spherical well and their convergence order.

Result under test: with V sampled at nodes and the edge a=(j+theta)h,
  E_h = E(a') + h^2 V0 u(a')u'(a')/12 + O(h^3),  a'=(j+1/2)h,
so the error is first order in h unless theta=1/2. A node at the edge
with the mean potential gives -h^2 V0 u u'/6. Separate integration of
the two sides with derivative matching at the edge restores order 4.
Symbols (Hartree atomic units): m mass, V0 depth, a radius, l angular
momentum, h step, u normalized radial function, E energy.
y=(1-h^2 g/12)u is the Numerov variable for u''=g u.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_kn

m, V0, a, r_max = 0.5, 0.16, 10.0, 100.0
E_LOW, E_HIGH = -0.1599, -0.02
EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9


def root(function):
    return brentq(function, E_LOW, E_HIGH, xtol=1e-16, rtol=1e-14)


def exact_energy(l, radius=a):
    def mismatch(E):
        k, kap = np.sqrt(2*m*(V0 + E)), np.sqrt(-2*m*E)
        return (k*spherical_jn(l, k*radius, True)*spherical_kn(l, kap*radius)
                - kap*spherical_kn(l, kap*radius, True)
                * spherical_jn(l, k*radius))
    return root(mismatch)


def edge_values(l, E, radius=a):
    """Return u(radius)^2 and u(radius)u'(radius) for normalized u."""
    k, kap = np.sqrt(2*m*(V0 + E)), np.sqrt(-2*m*E)
    j_edge = radius*spherical_jn(l, k*radius)
    k_edge = radius*spherical_kn(l, kap*radius)
    inside = quad(lambda r: (r*spherical_jn(l, k*r)/j_edge)**2,
                  0, radius, epsabs=1e-12)[0]
    outside = quad(lambda r: (r*spherical_kn(l, kap*r)/k_edge)**2,
                   radius, radius + 20/kap, epsabs=1e-12)[0]
    u_squared = 1/(inside + outside)
    log_slope = 1/radius + (kap*spherical_kn(l, kap*radius, True)
                            / spherical_kn(l, kap*radius))
    return u_squared, u_squared*log_slope


def sweep(y_first, u_second, g, h):
    """Numerov march; g starts at the second node, as does the list u."""
    s = h*h
    y = [y_first, (1 - s*g[0]/12)*u_second]
    u = [u_second]
    for i in range(1, len(g)):
        y_next = 2*y[-1] - y[-2] + s*g[i-1]*u[-1]
        y.append(y_next)
        u.append(y_next/(1 - s*g[i]/12))
    return y, u


def origin_start(l, h, V_origin, E, naive=False):
    """First y and second u of the regular solution, for l = 0 or 1."""
    if l == 0:
        return 0.0, h
    q = 2*m*(V_origin - E)
    return (0.0 if naive else -h*h/6), h*h*(1 + q*h*h/10)


def plain_energy(l, h, V, match):
    """Two sweeps joined by the Numerov equation at node number match."""
    r = h*np.arange(1, len(V) - 1)

    def mismatch(E):
        g = (l*(l + 1)/r**2 + 2*m*(V[1:-1] - E)).tolist()
        y0, u1 = origin_start(l, h, V[0], E)
        y_out, u_out = sweep(y0, u1, g[:match], h)
        y_in, u_in = sweep(0.0, 1.0, g[match-1:][::-1], h)
        centre = 2 + 10*h*h*g[match-1]/12
        return (y_out[-2]*u_in[-1] + y_in[-2]*u_out[-1]
                - centre*u_out[-1]*u_in[-1])
    return root(mismatch)


def sampled_well(j, theta, mean_edge=False):
    """Step and node potential; nodes up to number j lie in the well."""
    h = a/(j + theta)
    V = np.zeros(int(round(r_max/h)) + 1)
    V[:j+1] = -V0
    if mean_edge:
        V[j] = -V0/2
    return h, V


def grid_energy(l, j, theta, mean_edge=False):
    h, V = sampled_well(j, theta, mean_edge)
    return h, plain_energy(l, h, V, j)


def split_energy(l, j, naive=False):
    """Each side keeps its own smooth potential; slopes match at r=a."""
    h = a/j
    r = h*np.arange(1, int(round(r_max/h)))
    barrier = l*(l + 1)/r**2

    def slope(u_plus, g_plus, u_minus, g_minus):
        return ((1 - h*h*g_plus/6)*u_plus
                - (1 - h*h*g_minus/6)*u_minus)/(2*h)

    def mismatch(E):
        g_well = (barrier + 2*m*(-V0 - E)).tolist()
        g_free = (barrier - 2*m*E).tolist()
        y0, u1 = origin_start(l, h, -V0, E, naive)
        _, ui = sweep(y0, u1, g_well[:j+1], h)
        _, uo = sweep(0.0, 1.0, g_free[j-2:][::-1], h)
        slope_in = slope(ui[-1], g_well[j], ui[-3], g_well[j-2])
        slope_out = slope(uo[-3], g_free[j], uo[-1], g_free[j-2])
        return slope_in*uo[-2] - slope_out*ui[-2]
    return h, root(mismatch)


def order(h1, error1, h2, error2):
    return np.log(abs(error1/error2))/np.log(h1/h2)


print(f"mass {m} m_e; depth V0 {V0} hartree = {V0*EV:.4f} eV")
print(f"radius a {a} bohr = {a*BOHR_NM:.4f} nm; outer end {r_max} bohr")
print(f"well strength a*sqrt(2 m V0) = {a*np.sqrt(2*m*V0):.4f}")

treatments = {
    "edge node, inner V": (lambda l, j: grid_energy(l, j, 0.0), 1),
    "theta=0.25": (lambda l, j: grid_energy(l, j, 0.25), 1),
    "midpoint edge": (lambda l, j: grid_energy(l, j, 0.5), 2),
    "edge node, mean V": (lambda l, j: grid_energy(l, j, 0.0, True), 2),
    "split matching": (split_energy, 4),
}
levels = {}
for l in (0, 1):
    E = exact_energy(l)
    u2, uup = edge_values(l, E)
    levels[l] = (E, u2, uup)
    da = 1e-3
    dE_da = (exact_energy(l, a + da) - exact_energy(l, a - da))/(2*da)
    assert abs(dE_da/(-V0*u2) - 1) < 1e-5
    print(f"l={l}: exact E {E:.10f} hartree = {E*EV:.5f} eV")
    print(f"  u(a)^2 {u2:.6f} /bohr; u(a)u'(a) {uup:.6f} /bohr^2")
    print(f"  dE/da numerical {dE_da:.7f}, -V0 u(a)^2 {-V0*u2:.7f}"
          " hartree/bohr")
    print("  errors E_h-E in hartree for j=20, 40, 80; order from last two")
    for name, (solver, expected) in treatments.items():
        data = [solver(l, j) for j in (20, 40, 80)]
        err = [energy - E for _, energy in data]
        p = order(data[1][0], err[1], data[2][0], err[2])
        assert abs(p - expected) < (0.2 if expected == 4 else 0.08), (name, p)
        print(f"  {name}: " + ", ".join(f"{e:.3e}" for e in err)
              + f"; order {p:.3f}")

    # The sampled well should act as a well ending at the cell midpoint.
    h, E_h = grid_energy(l, 80, 0.25)
    a_mid = 80.5*h
    E_mid = exact_energy(l, a_mid)
    predicted = h*h*V0*edge_values(l, E_mid, a_mid)[1]/12
    assert abs((E_h - E_mid)/predicted - 1) < 0.02
    print(f"  theta=0.25, j=80: h {h:.6f}, a' {a_mid:.6f} bohr")
    print(f"  E_h-E(a') {E_h-E_mid:.4e}, predicted {predicted:.4e} hartree")
    h, E_h = grid_energy(l, 80, 0.0, True)
    predicted = -h*h*V0*uup/6
    assert abs((E_h - E)/predicted - 1) < 0.02
    print(f"  mean V, j=80: E_h-E {E_h-E:.4e}, predicted {predicted:.4e}"
          " hartree")

# Closed form of the edge density for the s level.
E, u2, _ = levels[0]
k, kap = np.sqrt(2*m*(V0 + E)), np.sqrt(-2*m*E)
assert abs(2*kap*k*k/((1 + kap*a)*(k*k + kap*kap)) - u2) < 1e-9
print(f"s level: k {k:.6f}, kappa {kap:.6f} /bohr")

# First-order law as the edge moves through one grid cell.
print("s level, j=80: (E_h-E)/h and -V0 u(a)^2 (1/2-theta), hartree/bohr")
for theta in (0.0, 0.25, 0.5, 0.75, 0.95):
    h, E_h = grid_energy(0, 80, theta)
    scaled, law = (E_h - E)/h, -V0*u2*(0.5 - theta)
    assert abs(scaled - law) < 0.02*V0*u2
    print(f"  theta {theta:.2f}: {scaled:.6f}, {law:.6f}")

# Dense diagonalization checks the sweeps and the exact error identity.
h, V = sampled_well(40, 0.5)
n = len(V) - 2
A = (np.diag(-2*np.ones(n)) + np.diag(np.ones(n-1), 1)
     + np.diag(np.ones(n-1), -1))/h**2
B = np.eye(n) + h*h*A/12
H = -np.linalg.solve(B, A)/(2*m) + np.diag(V[1:-1])
values, vectors = np.linalg.eigh((H + H.T)/2)
E_dense, U = values[0], vectors[:, 0]
E_sweep = plain_energy(0, h, V, 40)
E_other = plain_energy(0, h, V, 30)
assert abs(E_dense - E_sweep) < 1e-11
assert abs(E_other - E_sweep) < 1e-11
r = h*np.arange(1, n + 1)
u = np.where(r < a, np.sin(k*r)/np.sin(k*a), np.exp(-kap*(r - a)))
f = 2*m*(V[1:-1] - E)*u
tau = h*h*(A @ u - B @ f)
y = (1 - h*h*2*m*(V[1:-1] - E_dense)/12)*U
identity = -(y @ tau)/(2*m*h*h*(U @ u))
assert abs(identity/(E_dense - E) - 1) < 1e-5
print(f"midpoint edge, j=40: sweep E {E_sweep:.12f} hartree")
print(f"  dense matrix E {E_dense:.12f} hartree")
print(f"  match at node 30 instead of 40: E {E_other:.12f} hartree")
print(f"  error {E_dense-E:.6e}, residual identity {identity:.6e} hartree")

# A wrong limit of g*u at the origin costs one order for l=1.
shifts = []
for j in (40, 80):
    h, right = split_energy(1, j)
    _, wrong = split_energy(1, j, naive=True)
    shifts.append((h, wrong - right))
p = order(*shifts[0], *shifts[1])
assert abs(p - 3) < 0.15
print(f"p level, y_0=0 start: shifts {shifts[0][1]:.3e}, {shifts[1][1]:.3e}"
      f" hartree (j=40, 80); order {p:.3f}")

# Smooth control on the same off-centre grids as the sharp well.
width = 1.0


def smooth_energy(j):
    h, V = sampled_well(j, 0.25)
    r = h*np.arange(len(V))
    return h, plain_energy(0, h, -V0/(1 + np.exp((r - a)/width)), j)


reference = smooth_energy(160)[1]
smooth = [smooth_energy(j) for j in (20, 40)]
err = [energy - reference for _, energy in smooth]
p = order(smooth[0][0], err[0], smooth[1][0], err[1])
assert abs(p - 4) < 0.25
print(f"smooth well, width {width} bohr: E {reference:.10f} hartree (j=160)")
print(f"  errors against j=160: {err[0]:.3e}, {err[1]:.3e} hartree"
      f" (j=20, 40); order {p:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
mass 0.5 m_e; depth V0 0.16 hartree = 4.3538 eV
radius a 10.0 bohr = 0.5292 nm; outer end 100.0 bohr
well strength a*sqrt(2 m V0) = 4.0000
l=0: exact E -0.0987646972 hartree = -2.68752 eV
  u(a)^2 0.058067 /bohr; u(a)u'(a) -0.018249 /bohr^2
  dE/da numerical -0.0092908, -V0 u(a)^2 -0.0092908 hartree/bohr
  errors E_h-E in hartree for j=20, 40, 80; order from last two
  edge node, inner V: -2.320e-03, -1.161e-03, -5.805e-04; order 1.000
  theta=0.25: -1.190e-03, -5.881e-04, -2.922e-04; order 1.013
  midpoint edge: -5.790e-05, -1.483e-05, -3.755e-06; order 2.000
  edge node, mean V: 1.177e-04, 2.993e-05, 7.543e-06; order 1.988
  split matching: -1.645e-07, -1.027e-08, -6.417e-10; order 4.000
  theta=0.25, j=80: h 0.124611, a' 10.031153 bohr
  E_h-E(a') -3.7583e-06, predicted -3.7583e-06 hartree
  mean V, j=80: E_h-E 7.5429e-06, predicted 7.6036e-06 hartree
l=1: exact E -0.0394545787 hartree = -1.07361 eV
  u(a)^2 0.104134 /bohr; u(a)u'(a) -0.024171 /bohr^2
  dE/da numerical -0.0166615, -V0 u(a)^2 -0.0166615 hartree/bohr
  errors E_h-E in hartree for j=20, 40, 80; order from last two
  edge node, inner V: -4.163e-03, -2.082e-03, -1.041e-03; order 1.000
  theta=0.25: -2.115e-03, -1.050e-03, -5.228e-04; order 1.010
  midpoint edge: -7.689e-05, -1.966e-05, -4.974e-06; order 2.001
  edge node, mean V: 1.541e-04, 3.941e-05, 9.963e-06; order 1.984
  split matching: -2.731e-07, -1.699e-08, -1.061e-09; order 4.002
  theta=0.25, j=80: h 0.124611, a' 10.031153 bohr
  E_h-E(a') -5.0016e-06, predicted -5.0008e-06 hartree
  mean V, j=80: E_h-E 9.9626e-06, predicted 1.0071e-05 hartree
s level: k 0.247458, kappa 0.314269 /bohr
s level, j=80: (E_h-E)/h and -V0 u(a)^2 (1/2-theta), hartree/bohr
  theta 0.00: -0.004644, -0.004645
  theta 0.25: -0.002345, -0.002323
  theta 0.50: -0.000030, -0.000000
  theta 0.75: 0.002300, 0.002323
  theta 0.95: 0.004176, 0.004181
midpoint edge, j=40: sweep E -0.098779531142 hartree
  dense matrix E -0.098779531142 hartree
  match at node 30 instead of 40: E -0.098779531142 hartree
  error -1.483391e-05, residual identity -1.483391e-05 hartree
p level, y_0=0 start: shifts -5.282e-07, -6.602e-08 hartree (j=40, 80); order 3.000
smooth well, width 1.0 bohr: E -0.0921800098 hartree (j=160)
  errors against j=160: -1.068e-07, -6.803e-09 hartree (j=20, 40); order 4.008
ALL CHECKS PASSED
```
